Free electrons in a heterojunction spike: correction to the thermionic-field emission factor

STATEMENT

Conventions. E is the energy of electron motion normal to the junction, measured from the conduction band edge of the neutral N-type emitter. The edge φ(x) rises from 0 to Eb at the heterointerface, then drops by ΔEc to the flat edge of the p⁺ base. The cut-off is therefore Emin = Eb − ΔEc, taken positive. N is the uniform density of ionised donors, ε the permittivity, q the elementary charge and m the effective mass, equal on both sides.

Premises. Transmission follows the WKB formula below Eb and equals 1 above it. Electrons arriving with E ≥ Emin obey Boltzmann statistics.

If the spike holds no free electrons (the depletion approximation), tunnelling multiplies the thermionic emission current by

γ(Eb, Emin) = 1 + (1/kT) ∫ from Emin to Eb of T(E) exp[(Eb − E)/kT] dE

T(E) = exp[−(Eb/E₀₀) G(E/Eb)]
G(X) = √(1−X) − X ln{[1 + √(1−X)]/√X}
E₀₀ = (qħ/2) √(N/(mε))

When the free electrons are restored, the first correction shifts both energies by the same amount:

γc = γ(Eb − Δ, Emin − Δ), with Δ = kT F₃⸝₂(η)/F₁⸝₂(η) and Emin > Δ.

Here Fⱼ is the Fermi–Dirac integral normalised by 1/Γ(j+1), and η is the Fermi energy of the neutral emitter above its band edge, divided by kT. It follows from F₁⸝₂(η) = N/Nc, with Nc = 2[mkT/(2πħ²)]^(3/2). In the non-degenerate limit Δ = kT.

The emitted flux per unit energy then peaks at

Ep = Δ + (Eb − Δ)/cosh²(E₀₀/kT),

provided Ep > Emin. If the depletion peak Eb/cosh²(E₀₀/kT) also exceeds Emin, the correction multiplies the peak height by exp[−Δ(1/kT − 1/E₀)], where E₀ = E₀₀ coth(E₀₀/kT), and leaves the slope energy E₀ unchanged.

SIZE FOR N-Al0.3Ga0.7As ON p⁺-GaAs

Take N = 5 × 10¹⁷ cm⁻³ and 300 K. The model uses an assumed mass of 0.09 free-electron masses, an assumed relative permittivity of 12, an assumed ΔEc of 0.24 eV and, at the chosen forward bias, an assumed Eb of 0.35 eV. These give:

E₀₀ = 12.6 meV
kT = 25.9 meV
Δ = 29.2 meV
E₀ = 27.9 meV
Emin = 110 meV

Quantity | depletion approximation | corrected
Flux peak Ep (meV) | 278 | 284
Emission factor γ | 14.1 | 12.5

The peak height falls by 7.87 percent and γ by 11.7 percent. Both peaks lie above the cut-off.

PROOF

1. Where the assumption enters. Poisson's equation for the band edge is

φ″ = (q²/ε)[N − n(φ)].

Setting n = 0 between the depletion edge and the interface gives (φ′)² = 2q²Nφ/ε, a parabolic barrier. This parabola produces G.

2. The field with electrons. With a flat quasi-Fermi level in the emitter, n(φ) = Nc F₁⸝₂(η − φ/kT). Multiply Poisson's equation by 2φ′ and integrate from the neutral region, where φ = φ′ = 0. Since the derivative of F₃⸝₂ is F₁⸝₂,

(φ′)² = (2q²N/ε)[φ − Δ + Δ r(φ)], r(φ) = F₃⸝₂(η − φ/kT)/F₃⸝₂(η).

The electrons lower the field at every φ > 0. The barrier is thus thicker at each energy, T(E) is smaller, and γ falls.

3. The transmission. Changing the WKB variable from x to φ gives

−ln T = (1/E₀₀) ∫ from E to Eb of √{(φ − E)/[φ − Δ + Δ r(φ)]} dφ.

The term r decays exponentially with φ/kT, whereas Δ is a constant shift. The first correction therefore keeps Δ and drops r. With φ − Δ as variable, the integral is the depletion integral with Eb and E both reduced by Δ:

−ln T = [(Eb − Δ)/E₀₀] G[(E − Δ)/(Eb − Δ)].

4. The emission factor. The flux at energy E is proportional to T(E) exp(−E/kT), and the part above Eb integrates to kT exp(−Eb/kT). Their ratio gives the integral in γ. The difference Eb − E is unchanged by the shift, so γc = γ(Eb − Δ, Emin − Δ).

As a check on dropping r, integration with r kept to second order in exp(η − φ/kT) gives γ = 12.48, against 12.48 from the shift rule.

5. The peak. Let X = (E − Δ)/(Eb − Δ). Because G′(X) = −arcosh(1/√X), the flux is stationary where arcosh(1/√X) = E₀₀/kT, that is, X = 1/cosh²(E₀₀/kT). The logarithm of the flux is concave in E, so this point is a maximum. If it lies below Emin, the largest tunnelling flux sits at Emin instead, and E₀ no longer describes it.

At the stationary point

T(E) exp(−E/kT) = exp[−Δ/kT − (Eb − Δ)/E₀].

Setting Δ = 0 gives the depletion peak at Eb/cosh²(E₀₀/kT), with the value exp(−Eb/E₀). If this peak also lies above Emin, dividing by its value gives the stated height factor. At fixed temperature and doping, the logarithmic slope with respect to Eb is −1/E₀ in both cases.